# Photodetachment of H- in a Static Field: Ripples and Tunnelling Tail: a numerical check

```python
"""
Photodetachment of H- in a static field, zero-range one-electron model.
Absolute cross sections and rescattering changes are those of the model. For
real H- the factor B^2, and with it every leading-order cross section, is about
2.6 times larger.

Result under test (leading order in 1/(kappa*l)):
    sigma = 64 pi^3 alpha B^2 J(s) / (K^3 l^3)
    J_par  = (s^2 Ai^2 - s Ai'^2 - 2 Ai Ai')/3      light polarized along field
    J_perp = (2 s^2 Ai^2 - 2 s Ai'^2 - Ai Ai')/6    light polarized across field
Symbols: bound orbital B exp(-kappa r)/r, B^2 = kappa/(2 pi);
    F force on the electron, l = (hbar^2/(2 m F))^(1/3), eps_F = F l;
    E energy above the field-free threshold, s = -E/eps_F;
    K = kappa^2 + k^2 = 2 m omega/hbar; alpha fine-structure constant;
    Theta = (4/3)|s|^(3/2), for E > 0 the action of the closed orbit over hbar.
"Scaled units" means lengths in l and energies in eps_F, so H = -Laplace - z.
Physical quantities are in eV and nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import airy, spherical_jn

pi = np.pi
alpha = const.fine_structure
h2_2m = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
hbar_fs = const.hbar / const.e * 1e15                      # eV fs

binding = 0.75            # eV, round model value
field_V_per_m = 1.0e6     # 10 kV/cm
force = field_V_per_m * 1e-9                               # eV/nm
length = (h2_2m / force)**(1 / 3)
eps_F = force * length
kappa = np.sqrt(binding / h2_2m)
B2 = kappa / (2 * pi)
kl = kappa * length


def J_par(s):
    a, ap, _, _ = airy(s)
    return (s**2 * a**2 - s * ap**2 - 2 * a * ap) / 3


def J_perp(s):
    a, ap, _, _ = airy(s)
    return (2 * s**2 * a**2 - 2 * s * ap**2 - a * ap) / 6


def sigma_field(E, J):
    K = (binding + E) / h2_2m
    return 64 * pi**3 * alpha * B2 * J(-E / eps_F) / (K * length)**3


def sigma_free(E):
    k = np.sqrt(max(E, 0.0) / h2_2m)
    K = (binding + E) / h2_2m
    return 64 * pi**2 / 3 * alpha * B2 * k**3 / K**3


def ratio(x, J):
    """Cross section over its field-free value at E = x*eps_F > 0."""
    return 3 * pi * J(-x) / x**1.5


# --- Field-free dipole amplitude from its radial integral
for k in (0.3, 1.0, 4.0):
    radial = quad(lambda r: r**2 * spherical_jn(1, k * r) * np.exp(-kappa * r),
                  0, 40 / kappa, limit=400)[0]
    assert abs(4 * pi * radial / (8 * pi * k / (k**2 + kappa**2)**2) - 1) < 1e-7

# --- Absolute size: one-electron dipole sum rule
sum_rule = quad(lambda k: sigma_free(h2_2m * k**2) * 2 * h2_2m * k, 0, np.inf)[0]
assert abs(sum_rule / (4 * pi**2 * alpha * h2_2m) - 1) < 1e-6


# --- Airy results against the time propagator (scaled units)
def propagator_terms(t, E):
    """Second derivatives of the propagator at the atom, along and across F."""
    common = 2 * pi * (4j * pi * t)**(-1.5) * np.exp(1j * (E * t - t**3 / 12))
    return common * (-0.5j / t - t**2 / 4), common * (-0.5j / t)


step = 0.005
shifted_time = np.arange(-20, 20 + step / 2, step) - 0.7j
for s in (-6.0, -2.5, -1.0, 0.0, 1.0, 3.0):
    along, across = propagator_terms(shifted_time, -s)
    assert abs(along.sum().real * step / (pi * J_par(s)) - 1) < 1e-7
    assert abs(across.sum().real * step / (pi * J_perp(s)) - 1) < 1e-7

# --- Cause of the ripples: stop the time integral before the electron returns
h = 0.0005
x = np.arange(-6, 6 + h / 2, h)
inner = np.clip(1 - x**2, 0, None)
path = x - 0.4j * inner**4                  # passes below the singular point t=0
slope = 1 + 3.2j * x * inner**3
y = np.clip((np.abs(x) - 2) / 4, 1e-9, 1 - 1e-9)
window = np.exp(-1 / (1 - y)) / (np.exp(-1 / (1 - y)) + np.exp(-1 / y))
ripple_full, ripple_cut = [], []
for E in np.linspace(14, 17, 31):           # return times 2 sqrt(E) exceed 7.4
    smooth = E**1.5 / 3
    cut = (propagator_terms(path, E)[0] * slope * window).sum().real * h
    ripple_full.append(abs(pi * J_par(-E) - smooth))
    ripple_cut.append(abs(cut - smooth))
cut_fraction = max(ripple_cut) / max(ripple_full)
assert max(ripple_full) > 0.2 and cut_fraction < 0.1

# --- Ripple laws above threshold
for x_e in np.linspace(12, 20, 81):
    th = 4 / 3 * x_e**1.5
    assert abs(ratio(x_e, J_par) - 1 - np.cos(th) / th) < 1 / th**2
    perp_scaled = (1 - ratio(x_e, J_perp)) * th**2
    assert abs(perp_scaled - np.sin(th) / 3 - 1 / 18) < 2 / th

# --- Tunnelling laws below threshold
for s in (5.0, 8.0, 11.0):
    th = 4 / 3 * s**1.5
    assert abs(J_par(s) * 8 * pi * np.exp(th) - 1) < 3 / th
    assert abs(J_perp(s) / J_par(s) * 3 * th - 1) < 3 / th


# --- Closed orbit: action, return time and ripple spacing
def theta(E):
    return 4 / 3 * (E / eps_F)**1.5


def return_time(E):
    return 2 * np.sqrt(E / h2_2m) * hbar_fs / force        # fs


def ripple_maximum(n):
    best = minimize_scalar(
        lambda th: -ratio((0.75 * th)**(2 / 3), J_par),
        bounds=(2 * pi * n - 2.5, 2 * pi * n + 2.5), method="bounded",
        options={"xatol": 1e-9})
    x_max = (0.75 * best.x)**(2 / 3)
    return x_max * eps_F, -best.fun


E_orbit = 0.020
turning = E_orbit / force
action = 2 * quad(lambda d: np.sqrt(max(E_orbit - force * d, 0) / h2_2m),
                  0, turning)[0]
assert abs(action / theta(E_orbit) - 1) < 1e-6
dE = 1e-6
time_from_action = hbar_fs * (theta(E_orbit + dE) - theta(E_orbit - dE)) / (2 * dE)
assert abs(time_from_action / return_time(E_orbit) - 1) < 1e-6
E7, E8 = ripple_maximum(7)[0], ripple_maximum(8)[0]
spacing = 2 * pi * hbar_fs / return_time((E7 + E8) / 2)
assert abs((E8 - E7) / spacing - 1) < 0.01


# --- Local-source step: full overlap integrals with the extended orbital
def full_over_local(s, kap):
    """Summed squared dipole integrals over the Airy results, scaled units."""
    top = max(-s, 0) + 12
    node, weight = np.polynomial.legendre.leggauss(200)
    t, wt = top * (node + 1) / 2, top * weight / 2         # transverse energy
    u, wu = np.polynomial.laguerre.laggauss(60)
    g = np.sqrt(kap**2 + t)
    shift = u[None, :] / g[:, None]
    ahead = airy((s + t)[:, None] - shift)[0]
    behind = airy((s + t)[:, None] + shift)[0]
    K = kap**2 - s
    amp_z = K**2 / (4 * g**3) * ((ahead - behind) @ (wu * u))
    amp_x = K**2 / (4 * g**4) * ((ahead + behind) @ (wu * (1 + u)))
    return (np.sum(wt * amp_z**2) / J_par(s),
            np.sum(wt * t / 2 * amp_x**2) / J_perp(s))


for s in (-6.0, -3.0, 0.0, 2.0):
    for value in full_over_local(s, kl):
        assert abs(value - 1) < 6 / kl**2
size_error = full_over_local(0.0, kl)[0] - 1
size_error_double = full_over_local(0.0, 2 * kl)[0] - 1
assert 3.6 < size_error / size_error_double < 4.4          # falls as 1/(kappa l)^2


# --- Rescattering of the returned wave by the atom (scaled units)
def green_coefficients(s):
    """Outgoing Green function near the atom: 1/r + c0 + s r/2 + c1 z + ..."""
    a, ap, b, bp = airy(s)
    c, cp = b + 1j * a, bp + 1j * ap
    return pi * (ap * cp - s * a * c), pi / 2 * a * c


def rescattering(s, kap):
    c0, c1 = green_coefficients(s)
    return (-c1**2 / (kap + c0)).imag / (pi * J_par(s))


node, weight = np.polynomial.legendre.leggauss(400)
root, wr = 2 * (node + 1), 2 * weight
turn = np.exp(-1j * pi / 6)
t = root**2 * turn
dt = 2 * root * turn * wr
kernel = 4j * pi * (4j * pi * t)**(-1.5)
tail = 4j * pi * (4j * pi)**(-1.5) * (-2) / np.sqrt(16 * turn)
for s in (-3.0, -1.0, 0.0, 2.0):
    phase = 1j * (-s * t - t**3 / 12)
    c0_time = np.sum(dt * kernel * np.expm1(phase)) + tail
    c1_time = np.sum(dt * kernel * 0.5j * t * np.exp(phase))
    c0, c1 = green_coefficients(s)
    assert abs(c0 - c0_time) < 1e-7 and abs(c1 - c1_time) < 1e-7
    # the same correction from a sum over rescattered final states
    f = -1 / (kl + c0)

    def density(q):
        a, ap, _, _ = airy(s + q)
        return abs(-ap + f * c1 * a)**2
    total = quad(density, 0, max(-s, 0) + 14, limit=300)[0]
    assert abs(total / J_par(s) - 1 - rescattering(s, kl)) < 1e-7
    assert abs(rescattering(s, kl)) < 1 / kl

# --- Worked example
print("INPUT")
print(f"binding energy E_b = {binding:.2f} eV")
print(f"static field = {field_V_per_m / 1e5:.1f} kV/cm")
print(f"force F = {force:.4e} eV/nm")
print(f"hbar^2/(2m) = {h2_2m:.6f} eV nm^2")
print("SCALES")
print(f"kappa = {kappa:.4f} 1/nm")
print(f"B^2 = {B2:.4f} 1/nm")
print(f"field length l = {length:.4f} nm")
print(f"field energy eps_F = {eps_F * 1e3:.4f} meV")
print(f"kappa*l = {kl:.3f}")
print(f"bound-state tunnelling exponent (4/3)(kappa l)^3 = {4/3*kl**3:.0f}")
print("CROSS SECTIONS in 1e-20 cm^2; resc = rescattering change of par")
print("E/meV   free       par        perp       resc/%")
for E_meV in (-10, -5, -2, 0, 2, 5, 10, 20, 40):
    E = E_meV * 1e-3
    row = [1e6 * v for v in (sigma_free(E), sigma_field(E, J_par),
                             sigma_field(E, J_perp))]
    print(f"{E_meV:4d}  " + "  ".join(f"{v:9.3e}" for v in row)
          + f"  {100 * rescattering(-E / eps_F, kl):6.2f}")
print("TAIL at E = -10 meV")
s_tail = 0.010 / eps_F
th_tail = 4 / 3 * s_tail**1.5
print(f"s = {s_tail:.4f}, Theta = {th_tail:.4f}")
print(f"J_par = {J_par(s_tail):.4e}")
print(f"exp(-Theta)/(8 pi) = {np.exp(-th_tail) / (8 * pi):.4e}")
print(f"perp/par = {J_perp(s_tail) / J_par(s_tail):.4f}")
print(f"1/(3 Theta) = {1 / (3 * th_tail):.4f}")
print("RIPPLE MAXIMA of par/free")
print("n   E/meV    par/free  E/meV from Theta=2 pi n")
for n in (1, 2, 3, 4):
    E_max, height = ripple_maximum(n)
    print(f"{n}  {E_max*1e3:7.3f}  {height:8.4f}  {(1.5*pi*n)**(2/3)*eps_F*1e3:7.3f}")
print("ORBIT at E = 20 meV")
print(f"turning distance = {turning:.2f} nm")
print(f"Theta = {theta(E_orbit):.4f} rad")
print(f"return time = {return_time(E_orbit):.1f} fs")
print(f"2 pi hbar/T = {2*pi*hbar_fs/return_time(E_orbit)*1e3:.3f} meV")
x20 = E_orbit / eps_F
print(f"par/free = {ratio(x20, J_par):.5f}")
print(f"1+cos(Theta)/Theta = {1+np.cos(theta(E_orbit))/theta(E_orbit):.5f}")
print(f"perp/free = {ratio(x20, J_perp):.5f}")
print("CHECKS OF SIZE")
print(f"largest departure from smooth law, time cutoff over full = {100 * cut_fraction:.2f} %")
print(f"change of par at threshold from size of undistorted orbital = {100 * size_error:.2f} %")
print("every check passed")
```

It prints:

```
INPUT
binding energy E_b = 0.75 eV
static field = 10.0 kV/cm
force F = 1.0000e-03 eV/nm
hbar^2/(2m) = 0.038100 eV nm^2
SCALES
kappa = 4.4368 1/nm
B^2 = 0.7061 1/nm
field length l = 3.3649 nm
field energy eps_F = 3.3649 meV
kappa*l = 14.929
bound-state tunnelling exponent (4/3)(kappa l)^3 = 4437
CROSS SECTIONS in 1e-20 cm^2; resc = rescattering change of par
E/meV   free       par        perp       resc/%
 -10  0.000e+00  1.646e-03  6.114e-05   -1.18
  -5  0.000e+00  1.405e-01  1.064e-02   -2.11
  -2  0.000e+00  9.308e-01  1.319e-01   -3.57
   0  0.000e+00  2.155e+00  5.388e-01   -4.80
   2  1.697e+00  3.281e+00  1.738e+00   -4.53
   5  6.628e+00  3.878e+00  6.297e+00    1.58
  10  1.838e+01  2.049e+01  1.832e+01   -0.20
  20  4.999e+01  5.222e+01  4.997e+01   -0.04
  40  1.309e+02  1.301e+02  1.309e+02    0.00
TAIL at E = -10 meV
s = 2.9718, Theta = 6.8309
J_par = 4.4946e-05
exp(-Theta)/(8 pi) = 4.2968e-05
perp/par = 0.0371
1/(3 Theta) = 0.0488
RIPPLE MAXIMA of par/free
n   E/meV    par/free  E/meV from Theta=2 pi n
1    9.250    1.1554    9.458
2   14.929    1.0779   15.014
3   19.624    1.0522   19.674
4   23.799    1.0393   23.833
ORBIT at E = 20 meV
turning distance = 20.00 nm
Theta = 19.3207 rad
return time = 953.8 fs
2 pi hbar/T = 4.336 meV
par/free = 1.04470
1+cos(Theta)/Theta = 1.04612
perp/free = 0.99953
CHECKS OF SIZE
largest departure from smooth law, time cutoff over full = 0.63 %
change of par at threshold from size of undistorted orbital = -1.85 %
every check passed
```
